# Schur's Lemma and Wedge Sums for the Electron-Phonon Self-Energy: test program

```python
"""
Result under test: for a multiplet carrying a d-dimensional irrep of the little
group of k, the q-summed electron-phonon self-energy is sigma * identity, with
    sigma = (1/N) sum_{q in wedge} w_q Tr[Sigma_q] / d .
Sigma_q : Fan + Debye-Waller matrix from wavevector q (eV), before division by N
w_q     : number of mesh points in the star of q under the little group of k
z       : complex electron energy, epsilon + i*eta (eV)
Model   : square lattice, orbitals (s, p1x, p1y, p2x, p2y), one atom per cell.
Hoppings depend on the bond vector; phonons come from central springs.
One electron in empty bands; lengths in angstrom, masses in u.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

# ---------------------------------------------------------------- parameters
a_lat, decay_len, mass, temperature, eta = 3.0, 1.0, 50.0, 300.0, 0.05
spring_near, spring_diag = 2.0, 1.0
onsite = np.array([-4.0, 0.0, 0.0, 3.0, 3.0])
v_ss, v_sp = -0.5, [0.5, 0.4]
v_sigma = [[0.6, 0.3], [0.3, 0.9]]
v_pi = [[-0.2, -0.1], [-0.1, -0.3]]
n_mesh = 24
kT = const.k * temperature / const.e
hbar2 = const.hbar**2 / (const.atomic_mass * 1e-20 * const.e)  # eV u A^2

# ------------------------------------------- hopping matrix and derivatives
X, Y = sp.symbols("x y", real=True)
dist = sp.sqrt(X**2 + Y**2)
unit = [X / dist, Y / dist]
fall = sp.exp(-(dist - a_lat) / decay_len)
T_sym = sp.zeros(5, 5)
T_sym[0, 0] = v_ss * fall
for s1, i in itertools.product(range(2), range(2)):
    row = 1 + 2 * s1 + i
    T_sym[0, row] = v_sp[s1] * unit[i] * fall
    T_sym[row, 0] = -v_sp[s1] * unit[i] * fall
    for s2, j in itertools.product(range(2), range(2)):
        T_sym[row, 1 + 2 * s2 + j] = fall * (
            v_pi[s1][s2] * int(i == j)
            + (v_sigma[s1][s2] - v_pi[s1][s2]) * unit[i] * unit[j])
hop = sp.lambdify((X, Y), T_sym, "numpy", cse=True)
grad = [sp.lambdify((X, Y), T_sym.diff(c), "numpy", cse=True) for c in (X, Y)]
hess = [[sp.lambdify((X, Y), T_sym.diff(c).diff(d), "numpy", cse=True)
         for d in (X, Y)] for c in (X, Y)]
bonds = a_lat * np.array([(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)
                          if (i, j) != (0, 0)], float)
T0 = np.array([hop(*R) for R in bonds], float)
T1 = np.array([[f(*R) for f in grad] for R in bonds], float)
T2 = np.array([[[f(*R) for f in line] for line in hess] for R in bonds], float)
bond_len = np.linalg.norm(bonds, axis=1)
bond_unit = bonds / bond_len[:, None]
spring = np.where(bond_len < 1.1 * a_lat, spring_near, spring_diag)


def bloch_h(k):
    return np.diag(onsite) + np.tensordot(np.exp(-1j * bonds @ k), T0, 1)


def phonons(q):
    """Phonon energies (eV) and polarisation vectors (columns)."""
    weight = spring * (1 - np.cos(bonds @ q))
    force, pol = np.linalg.eigh((bond_unit * weight[:, None]).T @ bond_unit)
    return np.sqrt(hbar2 * force / mass), pol


def sigma_parts(k, q, z, modes=(0, 1)):
    """Fan and Debye-Waller matrices of one q; a uniform shift gives zero."""
    fan, dw = np.zeros((5, 5), complex), np.zeros((5, 5), complex)
    if np.abs(q).sum() < 1e-12:
        return fan, dw
    energy, pol = phonons(q)
    ph_k = np.exp(-1j * bonds @ k)
    first = np.tensordot(ph_k - np.exp(-1j * bonds @ (k + q)), T1, 1)
    second = np.tensordot(ph_k * (2 - 2 * np.cos(bonds @ q)), T2, 1)
    h_final, one = bloch_h(k + q), np.eye(5)
    for m in modes:
        w, e = energy[m], pol[:, m]
        amp2, occ = hbar2 / (2 * mass * w), 1 / np.expm1(w / kT)
        g = np.tensordot(e, first, 1)
        prop = ((occ + 1) * np.linalg.inv((z - w) * one - h_final)
                + occ * np.linalg.inv((z + w) * one - h_final))
        fan += amp2 * g.conj().T @ prop @ g
        curv = np.tensordot(e, np.tensordot(e, second, 1), 1)
        dw += amp2 * (2 * occ + 1) * 0.5 * curv
    return fan, dw


def sigma_q(k, q, z, modes=(0, 1)):
    fan, dw = sigma_parts(k, q, z, modes)
    return fan + dw


def qvec(i, j, n1=n_mesh, n2=n_mesh):
    return 2 * np.pi / a_lat * np.array([i / n1, j / n2])


def full_sum(k, z, n1=n_mesh, n2=n_mesh):
    """Sum over every mesh point, Fan and Debye-Waller kept apart."""
    total = np.zeros((2, 5, 5), complex)
    for i, j in itertools.product(range(n1), range(n2)):
        total += np.array(sigma_parts(k, qvec(i, j, n1, n2), z))
    return total / (n1 * n2)


def wedge(group):
    """One representative and the star size for every star of the mesh."""
    seen, found = set(), []
    for i, j in itertools.product(range(n_mesh), range(n_mesh)):
        if (i, j) not in seen:
            star = {tuple(int(c) % n_mesh for c in S @ np.array([i, j]))
                    for S in group}
            seen |= star
            found.append((i, j, len(star)))
    return found


def wedge_sum(k, z, stars):
    """Weighted sum over representatives, with no symmetrisation at all."""
    return sum(w * sigma_q(k, qvec(i, j), z) for i, j, w in stars) / n_mesh**2


def deviation(block):
    """Largest element of the part of a square block not along the identity."""
    d = len(block)
    return np.abs(block - np.trace(block) / d * np.eye(d)).max()


# ------------------------------------------------------- group and multiplets
c4v = [np.array(m) for s, t in itertools.product((1, -1), (1, -1))
       for m in ([[s, 0], [0, t]], [[0, s], [t, 0]])]
c2v = [S for S in c4v if S[0, 1] == 0]


def rep(S):
    D = np.eye(5)
    D[1:3, 1:3] = S
    D[3:5, 3:5] = S
    return D


gamma = np.zeros(2)
k_M = np.pi / a_lat * np.array([1.0, 1.0])
k_X = np.pi / a_lat * np.array([1.0, 0.0])
h_gamma = bloch_h(gamma)
levels, coef = np.linalg.eigh(h_gamma[1::2, 1::2].real)
basis = []
for m in range(2):
    c = coef[:, m] * np.sign(coef[m, m])
    U = np.zeros((5, 2))
    for shell, i in itertools.product(range(2), range(2)):
        U[1 + 2 * shell + i, i] = c[shell]
    assert np.allclose(h_gamma @ U, levels[m] * U, atol=1e-12)
    basis.append(U)
U1, U2 = basis
z1, z2 = levels + 1j * eta

# --------- self-energy formula against a diagonalised electron-phonon system
# Two-site supercell, zone-boundary phonon, full nonlinear hopping. The phonon
# coordinate is treated on the eigenvalues of a + a^dagger in a Fock basis.
n_fock, sites = 40, 2


def supercell_sigma(mode, z, scale):
    energy, pol = phonons(k_X)
    w, e = energy[mode], pol[:, mode]
    off = np.sqrt(np.arange(1, n_fock))
    points, vec = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    step = scale * np.sqrt(hbar2 / (2 * mass * w * sites))
    h_el = np.zeros((n_fock, sites, 5, sites, 5))
    for p, coordinate in enumerate(points):
        for site in range(sites):
            h_el[p, site, :, site, :] += np.diag(onsite)
            for R in bonds:
                end = (site + int(round(R[0] / a_lat))) % sites
                shift = step * coordinate * e * ((-1)**end - (-1)**site)
                h_el[p, end, :, site, :] += hop(*(R + shift))
    h_el = h_el.reshape(n_fock, 100)
    pair = (vec[:, None, :] * vec[None, :, :]).reshape(n_fock**2, n_fock)
    H = (pair @ h_el).reshape(n_fock, n_fock, 10, 10)
    H = H.transpose(0, 2, 1, 3).reshape(10 * n_fock, 10 * n_fock)
    H = H + np.kron(np.diag(w * np.arange(n_fock)), np.eye(10))
    ev, W = np.linalg.eigh((H + H.T) / 2)
    W = W.reshape(n_fock, sites, 5, -1).sum(axis=1) / np.sqrt(sites)
    prob = np.exp(-w * np.arange(n_fock) / kT)
    prob /= prob.sum()
    green = sum(prob[n] * (W[n] / (z + n * w - ev)) @ W[n].T
                for n in range(n_fock))
    inv0 = z * np.eye(5) - h_gamma
    return (inv0 @ green @ inv0 - inv0) / scale**2


z_test = levels[0] + 0.2j
exact = sum((4 * supercell_sigma(m, z_test, 0.05)
             - supercell_sigma(m, z_test, 0.10)) / 3 for m in range(2))
formula = sigma_q(gamma, k_X, z_test) / sites
formula_error = np.abs(exact - formula).max() / np.abs(formula).max()
# remaining error: higher powers of the displacement scale after extrapolation
assert formula_error < 1e-3, formula_error

# ------------------------------------------------ covariance and Schur average
q_gen = qvec(2, 5)
S_gen = sigma_q(gamma, q_gen, z1)
for S in c4v:
    D = rep(S)
    assert np.allclose(sigma_q(gamma, S @ q_gen, z1), D @ S_gen @ D.T,
                       atol=1e-11)
block_gen = U1.T @ S_gen @ U1
star_mean = sum(U1.T @ sigma_q(gamma, S @ q_gen, z1) @ U1 for S in c4v) / 8
assert np.allclose(star_mean, np.trace(block_gen) / 2 * np.eye(2), atol=1e-11)
assert deviation(block_gen) > 1e-3 * np.abs(block_gen).max()

# --------------------------------------------------- full sum and wedge traces
stars = wedge(c4v)
assert sum(w for _, _, w in stars) == n_mesh**2
results = []
for U, z in zip(basis, (z1, z2)):
    parts = full_sum(gamma, z)
    total, raw = parts.sum(axis=0), wedge_sum(gamma, z, stars)
    block, raw_block = U.T @ total @ U, U.T @ raw @ U
    traced = np.trace(raw_block) / 2
    assert deviation(block) < 1e-11
    assert abs(traced - block[0, 0]) < 1e-11
    assert deviation(raw_block) > 1e-3 * abs(traced)
    results.append((parts, total, raw, block, raw_block, traced))
parts1, total1, raw1, block1, raw_block1, traced1 = results[0]

# same irrep twice: coupling along the identity; different irreps: no coupling
cross = U1.T @ total1 @ U2
cross_traced = np.trace(U1.T @ raw1 @ U2) / 2
assert deviation(cross) < 1e-11 and abs(cross[0, 0]) > 1e-6
assert abs(cross_traced - cross[0, 0]) < 1e-11
assert np.abs(total1[0, 1:]).max() < 1e-11

# zone corner: every shell-to-shell block is along the identity as well
total_M, raw_M = full_sum(k_M, z1).sum(axis=0), wedge_sum(k_M, z1, stars)
for r, c in itertools.product((1, 3), (1, 3)):
    part = total_M[r:r + 2, c:c + 2]
    assert deviation(part) < 1e-11
    assert abs(np.trace(raw_M[r:r + 2, c:c + 2]) / 2 - part[0, 0]) < 1e-11

# ------------------------------------------------------ where conditions fail
# zone-edge X: its own (smaller) little group gives the right wedge
stars_X = wedge(c2v)
full_X = full_sum(k_X, z1).sum(axis=0)[2, 2]
right_X = wedge_sum(k_X, z1, stars_X)[2, 2]
wrong_X = wedge_sum(k_X, z1, stars)[2, 2]
assert abs(right_X - full_X) < 1e-11
assert abs(wrong_X - full_X) > 1e-3 * abs(full_X)

# mesh without the fourfold symmetry
n_short = 20
uneven = U1.T @ full_sum(gamma, z1, n_mesh, n_short).sum(axis=0) @ U1
assert abs(uneven[0, 0] - uneven[1, 1]) > 1e-8

# degenerate phonon pair at the zone corner: complete, then cut in half
pair_full = U1.T @ sigma_q(gamma, k_M, z1) @ U1
pair_half = U1.T @ sigma_q(gamma, k_M, z1, modes=(0,)) @ U1
assert deviation(pair_full) < 1e-11
assert deviation(pair_half) > 1e-3 * np.abs(pair_half).max()

# s level tuned onto the lower p level: accidental degeneracy
s_original = onsite[0]
onsite[0] += levels[0] - h_gamma[0, 0].real
s_tuned = onsite[0]
assert abs(bloch_h(gamma)[0, 0] - levels[0]) < 1e-12
accidental = full_sum(gamma, z1).sum(axis=0)
acc_s, acc_p = accidental[0, 0], (U1.T @ accidental @ U1)[0, 0]
assert abs(acc_s - acc_p) > 1e-3 * abs(acc_p)
onsite[0] = s_original


# -------------------------------------------------------------------- output
def show(label, value):
    print(f"{label}: {1e3*value.real:.4f} {1e3*value.imag:+.4f}i meV")


print(f"lattice constant {a_lat} A, decay length {decay_len} A")
print(f"mass {mass} u, temperature {temperature} K, eta {1e3*eta:.0f} meV")
print(f"springs near, diagonal: {spring_near}, {spring_diag} eV/A^2")
print(f"on-site s, p1, p2: {onsite[0]}, {onsite[1]}, {onsite[3]} eV")
print(f"hopping at r=a: ss {v_ss}, sp1 {v_sp[0]}, sp2 {v_sp[1]} eV")
print(f"pp-sigma 11,12,22: {v_sigma[0][0]}, {v_sigma[0][1]}, "
      f"{v_sigma[1][1]} eV")
print(f"pp-pi 11,12,22: {v_pi[0][0]}, {v_pi[0][1]}, {v_pi[1][1]} eV")
print(f"phonon energies at X: {1e3*phonons(k_X)[0][0]:.3f}, "
      f"{1e3*phonons(k_X)[0][1]:.3f} meV")
print(f"p multiplets at Gamma: {levels[0]:.6f}, {levels[1]:.6f} eV")
print(f"mesh {n_mesh}x{n_mesh}: {n_mesh**2} points, wedge {len(stars)} points")
print(f"supercell check, relative error: {formula_error:.1e}")
print("Lower multiplet, one q = (2pi/a)(2/24, 5/24), before 1/N:")
show(" xx", block_gen[0, 0])
show(" yy", block_gen[1, 1])
show(" xy", block_gen[0, 1])
show(" yx", block_gen[1, 0])
show(" half trace", np.trace(block_gen) / 2)
show(" star mean xx", star_mean[0, 0])
show(" star mean yy", star_mean[1, 1])
print(f" star mean |xy|: {1e3*abs(star_mean[0, 1]):.1e} meV")
print("Lower multiplet, sum over the zone:")
show(" Fan", (U1.T @ parts1[0] @ U1)[0, 0])
show(" Debye-Waller", (U1.T @ parts1[1] @ U1)[0, 0])
show(" full xx", block1[0, 0])
show(" full yy", block1[1, 1])
print(f" full |xy|: {1e3*abs(block1[0, 1]):.1e} meV")
show(" wedge, half trace", traced1)
show(" wedge untraced xx", raw_block1[0, 0])
show(" wedge untraced yy", raw_block1[1, 1])
for sign, name in ((1, "(x+y)/sqrt2"), (-1, "(x-y)/sqrt2")):
    v = np.array([1, sign]) / np.sqrt(2)
    show(f" wedge untraced {name}", v @ raw_block1 @ v)
print("Upper multiplet, sum over the zone:")
show(" full xx", results[1][3][0, 0])
show(" wedge, half trace", results[1][5])
show("Coupling of the two multiplets, full sum", cross[0, 0])
show("Coupling of the two multiplets, wedge", cross_traced)
print(f"levels + Re sigma: {levels[0]+traced1.real:.6f}, "
      f"{levels[1]+results[1][5].real:.6f} eV")
print("Cases outside the conditions (z of the lower multiplet):")
show(f" {n_mesh}x{n_short} mesh xx", uneven[0, 0])
show(f" {n_mesh}x{n_short} mesh yy", uneven[1, 1])
print(f" wedge of X: {len(stars_X)} points")
show(" X, p1y element, full sum", full_X)
show(" X, p1y element, wedge of X", right_X)
show(" X, p1y element, wedge of Gamma", wrong_X)
print(f" s on-site energy for accidental degeneracy: {s_tuned:.6f} eV")
show(" accidental: s element", acc_s)
show(" accidental: p element", acc_p)
print("PASS")
```

Printed output:

```
lattice constant 3.0 A, decay length 1.0 A
mass 50.0 u, temperature 300.0 K, eta 50 meV
springs near, diagonal: 2.0, 1.0 eV/A^2
on-site s, p1, p2: -4.0, 0.0, 3.0 eV
hopping at r=a: ss -0.5, sp1 0.5, sp2 0.4 eV
pp-sigma 11,12,22: 0.6, 0.3, 0.9 eV
pp-pi 11,12,22: -0.2, -0.1, -0.3 eV
phonon energies at X: 18.287, 31.674 meV
p multiplets at Gamma: 0.956878, 4.620364 eV
mesh 24x24: 576 points, wedge 91 points
supercell check, relative error: 8.5e-08
Lower multiplet, one q = (2pi/a)(2/24, 5/24), before 1/N:
 xx: -21.5172 -76.5661i meV
 yy: 9.9614 -13.0381i meV
 xy: 6.4395 +12.8556i meV
 yx: 6.4395 +12.8556i meV
 half trace: -5.7779 -44.8021i meV
 star mean xx: -5.7779 -44.8021i meV
 star mean yy: -5.7779 -44.8021i meV
 star mean |xy|: 2.3e-15 meV
Lower multiplet, sum over the zone:
 Fan: 11.3792 -12.3788i meV
 Debye-Waller: 2.2883 +0.0000i meV
 full xx: 13.6675 -12.3788i meV
 full yy: 13.6675 -12.3788i meV
 full |xy|: 2.6e-16 meV
 wedge, half trace: 13.6675 -12.3788i meV
 wedge untraced xx: 14.3365 -17.2706i meV
 wedge untraced yy: 12.9984 -7.4871i meV
 wedge untraced (x+y)/sqrt2: 15.0583 -10.8063i meV
 wedge untraced (x-y)/sqrt2: 12.2766 -13.9513i meV
Upper multiplet, sum over the zone:
 full xx: 26.2199 -25.4805i meV
 wedge, half trace: 26.2199 -25.4805i meV
Coupling of the two multiplets, full sum: 6.4470 -6.0927i meV
Coupling of the two multiplets, wedge: 6.4470 -6.0927i meV
levels + Re sigma: 0.970546, 4.646584 eV
Cases outside the conditions (z of the lower multiplet):
 24x20 mesh xx: 13.6360 -12.3941i meV
 24x20 mesh yy: 14.0489 -12.6415i meV
 wedge of X: 169 points
 X, p1y element, full sum: 6.3695 -10.9206i meV
 X, p1y element, wedge of X: 6.3695 -10.9206i meV
 X, p1y element, wedge of Gamma: 5.0613 -7.6588i meV
 s on-site energy for accidental degeneracy: 3.534120 eV
 accidental: s element: -3.3701 -3.4283i meV
 accidental: p element: 8.7937 -11.3879i meV
PASS
```
